# When does a bilayer island beat a monolayer? Stacked Frenkel-Kontorova chains: a numerical check

```python
"""
Monolayer versus bilayer islands made of stacked misfitting Frenkel-Kontorova chains.

Result under test (harmonic wells, rigid support, N atoms in all, N even):
    E_bilayer - E_monolayer = gamma - k delta^2 g(N)
    g(N) = [ sum_m w_m T(N/2, lam_m) - T(N, kappa) ] / 2
    T(n, lam) = coth(theta/2) tanh(n theta/2),  4 sinh^2(theta/2) = lam/k
g rises with N to a finite limit, so the crossover size exists only above a
threshold misfit and falls as the misfit grows.

Symbols: k spring constant in a layer, a substrate period, f misfit, delta = f a,
kappa well curvature, gamma energy of the extra pair of edges of a bilayer,
lam_m and w_m eigenvalues and weights of the matrix of contacts between layers.
Inside the program lengths are in a and energies in k a^2; r = kappa/k.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import toeplitz
from scipy.optimize import brentq, minimize

# ---------- harmonic model, directly from the energy ----------


def strain_energy(lengths, r, r_up, offset=0, support=None):
    """Minimum elastic energy / (k delta^2) by solving the force balance."""
    starts = np.concatenate(([0], np.cumsum(lengths)))
    total = starts[-1]
    stiff = np.zeros((total, total))
    force = np.zeros(total)
    for layer, n in enumerate(lengths):
        s = starts[layer]
        diff = np.diff(np.eye(n), axis=0)
        stiff[s:s + n, s:s + n] += diff.T @ diff
        force[s:s + n] += diff.sum(axis=0)
        if layer == 0:
            stiff[:n, :n] += r * np.eye(n) if support is None else support
        else:
            contact = np.zeros((n, total))
            j = np.arange(n)
            contact[j, s + j] = 1.0
            contact[j, starts[layer - 1] + offset + j] = -1.0
            stiff += r_up * contact.T @ contact
    springs = total - len(lengths)
    return 0.5 * springs - 0.5 * force @ np.linalg.solve(stiff, force)


# ---------- harmonic model, closed form ----------


def theta_of(lam):
    return 2 * np.arcsinh(np.sqrt(lam) / 2)


def T(n, lam):
    th = theta_of(lam)
    return np.tanh(n * th / 2) / np.tanh(th / 2)


def modes(layers, r, r_up):
    bonds = np.diff(np.eye(layers), axis=0)
    matrix = r_up * bonds.T @ bonds
    matrix[0, 0] += r
    lam, vec = np.linalg.eigh(matrix)
    return lam, vec.sum(axis=0) ** 2


def closed_energy(layers, n, r, r_up):
    lam, w = modes(layers, r, r_up)
    return 0.5 * np.sum(w * (n - T(n, lam)))


def release(N, r, r_up):
    return closed_energy(1, N, r, r_up) - closed_energy(2, N / 2, r, r_up)


def release_limit(r, r_up):
    lam, w = modes(2, r, r_up)
    return 0.5 * (np.sum(w / np.tanh(theta_of(lam) / 2))
                  - 1 / np.tanh(theta_of(r) / 2))


for r_t, up_t in [(0.2, 0.2), (0.9, 0.3), (0.5, 2.0), (3.0, 3.0)]:
    for n in (1, 2, 5, 9):
        for layers in (1, 2, 3):
            direct = strain_energy([n] * layers, r_t, up_t)
            assert abs(direct - closed_energy(layers, n, r_t, up_t)) < 1e-9
    g_direct = [strain_energy([2 * n], r_t, up_t)
                - strain_energy([n, n], r_t, up_t) for n in range(1, 9)]
    assert g_direct[0] > 0
    for n in range(1, 8):
        step = g_direct[n] - g_direct[n - 1]
        bound = (T(n + 1, r_t / 2) - T(n, r_t / 2)
                 - T(2 * n + 1, r_t) + T(2 * n, r_t))
        assert step >= bound - 1e-10 and bound > 0
    far = strain_energy([400], r_t, up_t) - strain_energy([200, 200], r_t, up_t)
    assert abs(far - release_limit(r_t, up_t)) < 1e-8

# the growth of T per added atom: product form, falling and convex in lam
lam_grid = np.linspace(0.05, 4, 80)
for n in (1, 2, 5):
    th = theta_of(lam_grid)
    growth = T(n + 1, lam_grid) - T(n, lam_grid)
    product = np.cosh(th / 2) / (np.cosh(n * th / 2) * np.cosh((n + 1) * th / 2))
    assert np.allclose(growth, product, atol=1e-12)
    assert np.all(np.diff(product) < 0) and np.all(np.diff(product, 2) > 0)

# ---------- example parameters (rough, In-rich InGaAs on GaAs) ----------
a_nm, height_nm = 0.40, 0.30
stretch_GPa, shear_GPa = 80.0, 40.0
gamma_eV = 0.20
growth_K = 770.0
ka2_eV = stretch_GPa * 1e9 * a_nm**2 * height_nm * 1e-27 / const.e
r = shear_GPa / stretch_GPa * (a_nm / height_nm) ** 2
cost = gamma_eV / ka2_eV
misfits = [0.061, 0.062, 0.064, 0.067, 0.070]
f_main = misfits[-1]


def first_size(test, sizes):
    for N in sizes:
        if test(N):
            return N
    return None


def harmonic_size(f, edge=cost):
    return first_size(lambda N: release(N, r, r) * f**2 > edge, range(2, 201, 2))


g_inf = release_limit(r, r)
f_min = np.sqrt(cost / g_inf)
assert harmonic_size(0.99 * f_min) is None
assert harmonic_size(1.01 * f_min) is not None
N_harm = [harmonic_size(f) for f in misfits]
for f, N_c in zip(misfits, N_harm):
    for N in range(2, 61, 2):
        gain = (strain_energy([N], r, r)
                - strain_energy([N // 2, N // 2], r, r)) * f**2
        assert (gain > cost) == (N >= N_c)
assert all(x >= y for x, y in zip(N_harm, N_harm[1:])) and N_harm[0] > N_harm[-1]

lam2, w2 = modes(2, r, r)
th_soft = theta_of(lam2[0])
N_real = [brentq(lambda N: release(N, r, r) - cost / f**2, 2, 200) for f in misfits]
N_log = [2 / th_soft * np.log(w2[0] / np.tanh(th_soft / 2) / (g_inf - cost / f**2))
         for f in misfits]
errors = np.abs(np.array(N_real) - np.array(N_log))
# the logarithmic law drops higher exponentials, which matter for small islands
assert errors[0] < 0.1 and errors[-1] < 0.5

# ---------- sinusoidal Frenkel-Kontorova wells ----------


def fk_matrices(layers, n):
    stretch = np.kron(np.eye(layers), np.diff(np.eye(n), axis=0))
    contact = np.kron(np.eye(layers) - np.eye(layers, k=-1), np.eye(n))
    return stretch, contact


def fk_value(u, f, stretch, contact):
    gap = stretch @ u - f
    s = 2 * np.pi * (contact @ u)
    energy = 0.5 * gap @ gap + r / (4 * np.pi**2) * np.sum(1 - np.cos(s))
    return energy, stretch.T @ gap + contact.T @ (r / (2 * np.pi) * np.sin(s))


def fk_coherent(layers, n, f):
    """Coherent minimum: energy, displacements, misfit left in the springs."""
    stretch, contact = fk_matrices(layers, n)
    u = np.zeros(layers * n)
    for _ in range(60):
        grad = fk_value(u, f, stretch, contact)[1]
        curve = r * np.cos(2 * np.pi * (contact @ u))
        hess = stretch.T @ stretch + contact.T @ (curve[:, None] * contact)
        if np.max(np.abs(grad)) < 1e-12:
            break
        u = u - np.linalg.solve(hess, grad)
    assert np.max(np.abs(grad)) < 1e-11
    assert np.linalg.eigvalsh(hess)[0] > 0
    return fk_value(u, f, stretch, contact)[0], u, np.sum(f - stretch @ u)


def fk_difference(N, f):
    return cost + fk_coherent(2, N // 2, f)[0] - fk_coherent(1, N, f)[0]


def fk_size(f):
    wins = [fk_difference(N, f) < 0 for N in range(4, 41, 2)]
    if not any(wins):
        return None
    first = wins.index(True)
    assert all(wins[first:])
    return 4 + 2 * first


for layers in (1, 2):
    small = fk_coherent(layers, 8, 1e-3)[0] / 1e-6
    assert abs(small / closed_energy(layers, 8, r, r) - 1) < 1e-4
    h = 1e-5
    slope = (fk_coherent(layers, 8, 0.06 + h)[0]
             - fk_coherent(layers, 8, 0.06 - h)[0]) / (2 * h)
    assert abs(slope - fk_coherent(layers, 8, 0.06)[2]) < 1e-6
for f in misfits:
    for N in (6, 12, 24):
        assert fk_coherent(1, N, f)[2] > fk_coherent(2, N // 2, f)[2]
scan = [fk_size(f) for f in np.arange(0.056, 0.0801, 0.002)]
scan = [np.inf if N is None else N for N in scan]
assert all(x >= y for x, y in zip(scan, scan[1:])) and scan[0] > scan[-1]
N_fk = [fk_size(f) for f in misfits]
f_min_fk = brentq(lambda f: fk_difference(60, f), 0.04, 0.07)

# is the coherent island lower than one holding a misfit dislocation?
dislocation_eV = []
for layers, n in ((1, 20), (2, 10)):
    stretch, contact = fk_matrices(layers, n)
    e_coh, u_coh, _ = fk_coherent(layers, n, f_main)
    for slipped in range(layers):
        for place in (n // 2, n // 4, n - 2):
            jump = np.zeros((layers, n))
            jump[slipped:, place:] = 1.0
            out = minimize(fk_value, u_coh + jump.ravel(), jac=True,
                           args=(f_main, stretch, contact), method="BFGS",
                           options={"gtol": 1e-8})
            assert out.fun > e_coh - 1e-8
            if slipped == 0 and place == n // 2:
                dislocation_eV.append((out.fun - e_coh) * ka2_eV)

# ---------- deep elastic substrate instead of a rigid one ----------


def surface_compliance(period):
    q = 2 * np.pi * np.fft.fftfreq(period)
    c = 2 - 2 * np.cos(q)
    stiffness = (c + np.sqrt(c**2 + 4 * c * r)) / 2
    stiffness[0] = stiffness[1]   # uniform shift: no net force, no effect
    return np.real(np.fft.ifft(1 / stiffness))


def elastic_release(N, compliance):
    def support(n):
        return np.linalg.inv(np.eye(n) / r + toeplitz(compliance[:n]))
    n = N // 2
    return (strain_energy([N], r, r, support=support(N))
            - strain_energy([n, n], r, r, support=support(n)))


# explicit slab of 40 elastic chains on a fixed base, 32 atoms per period
width, depth = 32, 40
ring = 2 * np.eye(width) - np.roll(np.eye(width), 1, 0) - np.roll(np.eye(width), -1, 0)
column = 2 * np.eye(depth) - np.eye(depth, k=1) - np.eye(depth, k=-1)
column[0, 0] = 1.0
slab = np.kron(np.eye(depth), ring) + r * np.kron(column, np.eye(width))
unit = np.zeros(width * depth)
unit[0] = 1.0
slab_compliance = np.linalg.solve(slab, unit)[:width]
assert abs(elastic_release(8, slab_compliance)
           - elastic_release(8, surface_compliance(width))) < 1e-4

deep = surface_compliance(16384)
g_deep = {N: elastic_release(N, deep) for N in (16, 64, 256, 1024)}
period_shift = elastic_release(256, surface_compliance(32768)) - g_deep[256]
log_step = 3 * np.log(4) / (np.pi * np.sqrt(r))
# far-field law; islands of finite length add terms of order ln(N)/N
assert abs((g_deep[1024] - g_deep[256]) / log_step - 1) < 0.10
g_scan = {N: elastic_release(N, deep) for N in range(2, 61, 2)}
N_deep = [first_size(lambda N: g_scan[N] * f**2 > cost, range(2, 61, 2))
          for f in misfits]

# ---------- other neglected effects ----------


def best_unequal(N):
    return min((strain_energy([n1, N - n1], r, r, offset=o), n1)
               for n1 in range(N // 2 + 1, N) for o in range(2 * n1 - N + 1))


unequal_wins = [N for N in range(4, 21, 2)
                if best_unequal(N)[0] < strain_energy([N // 2] * 2, r, r) - 1e-12]
N_c = N_harm[-1]
scale = ka2_eV * f_main**2
unequal_gap = (best_unequal(N_c)[0] - closed_energy(2, N_c / 2, r, r)) * scale


def stack_total(layers, N, f):
    return closed_energy(layers, N / layers, r, r) * f**2 + (layers - 1) * cost


tri_mono = first_size(lambda N: stack_total(3, N, f_main) < stack_total(1, N, f_main),
                      range(6, 301, 6))
tri_bi = first_size(lambda N: stack_total(3, N, f_main) < stack_total(2, N, f_main),
                    range(6, 301, 6))

# ---------- output ----------
print(f"period a = {a_nm:.2f} nm, layer height = {height_nm:.2f} nm")
print(f"stretching modulus = {stretch_GPa:.0f} GPa, shear modulus = {shear_GPa:.0f} GPa")
print(f"extra edge-pair energy gamma = {gamma_eV:.2f} eV per row")
print(f"k a^2 = {ka2_eV:.3f} eV, kappa/k = {r:.4f}")
print(f"gamma/(k a^2) = {cost:.6f}")
print(f"monolayer: theta = {theta_of(r):.4f}, coth(theta/2) = {1/np.tanh(theta_of(r)/2):.4f}")
for name, lam, w in zip(("soft", "stiff"), lam2, w2):
    print(f"{name} mode: lam/k = {lam:.4f}, weight = {w:.4f}, theta = {theta_of(lam):.4f}, "
          f"coth(theta/2) = {1/np.tanh(theta_of(lam)/2):.4f}")
print(f"limit of g = {g_inf:.4f}")
print(f"threshold misfit: harmonic = {f_min:.5f}, sinusoidal = {f_min_fk:.5f}")
print("g(N), rigid support: " + ", ".join(
    f"{N}: {release(N, r, r):.4f}" for N in (2, 4, 6, 8, 10, 12, 14, 16, 18)))
print("crossover sizes in atoms (even N); real root and logarithmic law for harmonic wells")
for i, f in enumerate(misfits):
    print(f"f = {f:.3f}: needed g = {cost/f**2:.4f}, harmonic N = {N_harm[i]}, "
          f"root = {N_real[i]:.2f}, log law = {N_log[i]:.2f}, "
          f"sinusoidal N = {N_fk[i]}, elastic substrate N = {N_deep[i]}")
print(f"monolayer width at harmonic crossover: f = {misfits[0]:.3f}: "
      f"{N_harm[0]*a_nm:.1f} nm, f = {f_main:.3f}: {N_c*a_nm:.1f} nm")
print(f"k delta^2 at f = {f_main:.3f}: {scale:.5f} eV")
for N in (N_c - 2, N_c):
    mono = closed_energy(1, N, r, r) * scale
    bi = closed_energy(2, N / 2, r, r) * scale
    print(f"N = {N}, f = {f_main:.3f}: strain energy mono = {mono:.4f} eV, bi = {bi:.4f} eV, "
          f"E_bi - E_mono = {gamma_eV + bi - mono:+.4f} eV")
    print(f"  same with sinusoidal wells: E_bi - E_mono = "
          f"{fk_difference(N, f_main)*ka2_eV:+.4f} eV")
left1, left2 = fk_coherent(1, N_c, f_main)[2], fk_coherent(2, N_c // 2, f_main)[2]
print(f"misfit left in springs, N = {N_c}, f = {f_main:.3f}, sinusoidal: "
      f"mono = {left1:.4f} a, bi = {left2:.4f} a")
u_edge = np.max(np.abs(fk_coherent(2, N_c // 2, f_main)[1]))
print(f"largest displacement in that bilayer = {u_edge:.4f} a")
print(f"energy of a central dislocation with all rows slipped together, N = 20, f = {f_main:.3f}: "
      f"mono = {dislocation_eV[0]:.3f} eV, bi = {dislocation_eV[1]:.3f} eV")
print("g(N), deep elastic substrate: " + ", ".join(
    f"{N}: {g:.4f}" for N, g in g_deep.items()))
print(f"rise of g per fourfold N: far-field law = {log_step:.4f}, "
      f"256 to 1024 = {g_deep[1024]-g_deep[256]:.4f}")
print(f"shift of g(256) on doubling the substrate period = {period_shift:.1e}")
print(f"even N from 4 to 20 where unequal layers are lower: {unequal_wins}")
print(f"best unequal bilayer minus equal one, N = {N_c}, f = {f_main:.3f}: "
      f"{unequal_gap:+.4f} eV (lower layer {best_unequal(N_c)[1]} atoms)")
print(f"trilayer at f = {f_main:.3f} (N multiple of 6, edge cost gamma per added row): below monolayer from N = {tri_mono}, "
      f"below bilayer from N = {tri_bi}")
for factor in (0.8, 1.2):
    print(f"harmonic N at f = {f_main:.3f} with gamma = {factor*gamma_eV:.2f} eV: "
          f"{harmonic_size(f_main, factor*cost)}")
print(f"thermal energy at {growth_K:.0f} K = {const.k*growth_K/const.e:.4f} eV")
print("checks complete")
```

Output:

```
period a = 0.40 nm, layer height = 0.30 nm
stretching modulus = 80 GPa, shear modulus = 40 GPa
extra edge-pair energy gamma = 0.20 eV per row
k a^2 = 23.967 eV, kappa/k = 0.8889
gamma/(k a^2) = 0.008345
monolayer: theta = 0.9110, coth(theta/2) = 2.3452
soft mode: lam/k = 0.3395, weight = 1.8944, theta = 0.5747, coth(theta/2) = 3.5751
stiff mode: lam/k = 2.3271, weight = 0.1056, theta = 1.4066, coth(theta/2) = 1.6489
limit of g = 2.3008
threshold misfit: harmonic = 0.06022, sinusoidal = 0.06008
g(N), rigid support: 2: 0.1538, 4: 0.7213, 6: 1.2833, 8: 1.6840, 10: 1.9388, 12: 2.0921, 14: 2.1817, 16: 2.2333, 18: 2.2626
crossover sizes in atoms (even N); real root and logarithmic law for harmonic wells
f = 0.061: needed g = 2.2426, harmonic N = 18, root = 16.52, log law = 16.55, sinusoidal N = 16, elastic substrate N = 14
f = 0.062: needed g = 2.1708, harmonic N = 14, root = 13.69, log law = 13.76, sinusoidal N = 14, elastic substrate N = 14
f = 0.064: needed g = 2.0373, harmonic N = 12, root = 11.16, log law = 11.30, sinusoidal N = 12, elastic substrate N = 12
f = 0.067: needed g = 1.8589, harmonic N = 10, root = 9.26, log law = 9.50, sinusoidal N = 10, elastic substrate N = 12
f = 0.070: needed g = 1.7030, harmonic N = 10, root = 8.12, log law = 8.45, sinusoidal N = 10, elastic substrate N = 10
monolayer width at harmonic crossover: f = 0.061: 7.2 nm, f = 0.070: 4.0 nm
k delta^2 at f = 0.070: 0.11744 eV
N = 8, f = 0.070: strain energy mono = 0.3322 eV, bi = 0.1345 eV, E_bi - E_mono = +0.0022 eV
  same with sinusoidal wells: E_bi - E_mono = +0.0019 eV
N = 10, f = 0.070: strain energy mono = 0.4495 eV, bi = 0.2218 eV, E_bi - E_mono = -0.0277 eV
  same with sinusoidal wells: E_bi - E_mono = -0.0284 eV
misfit left in springs, N = 10, f = 0.070, sinusoidal: mono = 0.5350 a, bi = 0.2618 a
largest displacement in that bilayer = 0.0865 a
energy of a central dislocation with all rows slipped together, N = 20, f = 0.070: mono = 2.837 eV, bi = 3.233 eV
g(N), deep elastic substrate: 16: 2.6128, 64: 4.5793, 256: 6.1746, 1024: 7.6383
rise of g per fourfold N: far-field law = 1.4041, 256 to 1024 = 1.4637
shift of g(256) on doubling the substrate period = -9.4e-06
even N from 4 to 20 where unequal layers are lower: []
best unequal bilayer minus equal one, N = 10, f = 0.070: +0.0447 eV (lower layer 6 atoms)
trilayer at f = 0.070 (N multiple of 6, edge cost gamma per added row): below monolayer from N = 12, below bilayer from N = 18
harmonic N at f = 0.070 with gamma = 0.16 eV: 8
harmonic N at f = 0.070 with gamma = 0.24 eV: 12
thermal energy at 770 K = 0.0664 eV
checks complete
```
